# Correlated number and mobility flicker noise in a MOS transistor

In a model transistor with a gate of $20\ \mu\mathrm{m}\times 2\ \mu\mathrm{m}$ and a 10 nm oxide, one electron caught in the oxide beside the channel shifts the flat-band voltage by $1.16\ \mu\mathrm{V}$. At a gate bias where the ratio of drain current to transconductance is 2.00 V, that shift alone should lower the current by $1.16/2.00=0.58$ parts per million. The calculated drop is 1.12 parts per million, almost twice as much. The missing part comes from the same electron: besides repelling carriers from the channel, it scatters those that remain. Because both effects have one cause, they add before the noise power is formed.

Take an n-channel device of width $W$ and length $L$, with a drain voltage $V_d$ small enough for the channel to be nearly uniform. With $N$ electrons per unit area and mobility $\mu$, the drain current is

$$I_d=\frac{W}{L}\,\mu qN V_d ,\qquad q>0 .$$

Suppose first that $t$ extra electrons per unit area are trapped in a sheet at distance $z$ from the silicon, in an oxide of thickness $t_{ox}$, permittivity $\varepsilon$ and capacitance per area $C_{ox}=\varepsilon/t_{ox}$. Let $Q_s$ be the total charge per area in the silicon, negative here, and count the displacement field $D$ positive from gate to silicon. Gauss's law gives $D=-Q_s$ between the sheet and the silicon. Crossing the sheet of charge $-qt$ changes $D$ by $-qt$, so between the gate and the sheet $D=-Q_s+qt$. The voltage across the oxide is therefore

$$\frac{-Q_s z+(-Q_s+qt)(t_{ox}-z)}{\varepsilon}
=-\frac{Q_s}{C_{ox}}+\frac{qt}{C_{ox}}\left(1-\frac{z}{t_{ox}}\right).$$

Adding the surface potential $\psi_s$ and the flat-band voltage $V_{fb}^0$ without the extra charge gives

$$V_g=V_{fb}^0+\frac{qt}{C_{ox}}\left(1-\frac{z}{t_{ox}}\right)+\psi_s-\frac{Q_s(\psi_s)}{C_{ox}} .$$

The trapped charge enters only as an addition to the flat-band voltage. For traps close to the interface, $z\ll t_{ox}$, this addition is

$$\delta V_{fb}=\frac{qt}{C_{ox}} .$$

The silicon responds to $V_g-V_{fb}$ alone, so raising $V_{fb}$ changes $N$ as lowering $V_g$ by the same amount would.

The mobility depends on $N$, through screening and through the field that presses carriers against the interface, and also on the charge per area $Q$ held in charged scattering centres, where $Q$ counts magnitudes. Define the scattering coefficient at fixed carrier density,

$$\alpha=\left(\frac{\partial(1/\mu)}{\partial Q}\right)_N ,\qquad
\left(\frac{\partial\mu}{\partial Q}\right)_N=-\alpha\mu^2 .$$

The second relation follows from $d(1/\mu)=-d\mu/\mu^2$. No particular law for adding scattering rates is needed, and $\alpha$ may itself depend on $N$. The charge in centres changes by $\delta Q=s\,qt$. An acceptor trap is neutral when empty, so capture creates a scatterer and $s=+1$. A donor trap is positive when empty, so capture removes a scatterer and $s=-1$. The flat-band shift has the same sign in both cases, since one electron has been added.

Taking the logarithmic derivative of the current,

$$\frac{\delta I_d}{I_d}=\left[\frac1N+\frac1\mu\left(\frac{\partial\mu}{\partial N}\right)_Q\right]\delta N
+\frac1\mu\left(\frac{\partial\mu}{\partial Q}\right)_N\delta Q .$$

Let $g_m=\partial I_d/\partial V_g$ be the transconductance at fixed trapped charge. Then $g_m/I_d$ equals the square bracket times $dN/dV_g$, while $\delta N=-(dN/dV_g)\,\delta V_{fb}$. The first term is thus $-(g_m/I_d)\,\delta V_{fb}$, and it already contains the mobility change that accompanies a change of $N$. The second term contains only the extra scattering and equals $-s\alpha\mu qt$. Since $qt=C_{ox}\delta V_{fb}$,

$$\frac{\delta I_d}{I_d}=-\frac{g_m}{I_d}\,\delta V_{fb}\,(1+sX),\qquad
X=\alpha\mu C_{ox}\frac{I_d}{g_m}. \tag{1}$$

This was derived for a uniform sheet, whereas a real trap acts at one place. Let the local sheet conductance be $\sigma_0+\delta\sigma$ and the potential $\phi_0+\delta\phi$. The dissipated power fixes the conductance $G$ through $GV_d^2=\int\sigma|\nabla\phi|^2dA$, and to first order

$$V_d^2\,\delta G=\int\delta\sigma|\nabla\phi_0|^2dA+2\sigma_0\int\nabla\phi_0\cdot\nabla\delta\phi\,dA .$$

Integrating the last term by parts gives zero: $\nabla^2\phi_0=0$ inside, $\delta\phi=0$ at the contacts, and no current crosses the sides. With $|\nabla\phi_0|=V_d/L$ and $G=\sigma_0W/L$,

$$\frac{\delta G}{G}=\frac{1}{WL}\int\frac{\delta\sigma}{\sigma_0}\,dA .$$

In a uniform channel the linear response to a point charge, integrated over the area, does not depend on where the charge sits, apart from the edges. Its value must agree with the response to a uniform sheet. A change $\delta n$ in the number of trapped electrons therefore acts as $t=\delta n/(WL)$. The assumption is linear response, which is least secure close to a single trap and when few carriers are present. A weakly inverted channel is also not strictly uniform: at the lowest bias of the example below, fixed charges and random dopants roughen the potential by about $kT/q$, and a rough second-order estimate raises the mean-square step, and so the noise, by 10 to 15%.

The noise now requires the spectrum of the trapped number. Consider one trap with mean capture time $\tau_c$ when empty and mean emission time $\tau_e$ when filled. Its probability $P$ of being filled obeys

$$\frac{dP}{dt'}=\frac{1-P}{\tau_c}-\frac{P}{\tau_e},$$

where $t'$ is time. The stationary value is $p=\tau_e/(\tau_c+\tau_e)$, and deviations relax with $1/\tau=1/\tau_c+1/\tau_e$. A trap filled at time zero is still or again filled at $t'$ with probability $p+(1-p)e^{-t'/\tau}$. Multiplying by $p$ and subtracting $p^2$ gives the covariance $p(1-p)e^{-t'/\tau}$. The one-sided spectrum, whose integral over positive frequencies is the variance, is

$$S_1=4\int_0^\infty p(1-p)e^{-t'/\tau}\cos\omega t'\,dt'
=4p(1-p)\frac{\tau}{1+\omega^2\tau^2},\qquad \omega=2\pi f .$$

Let there be $N_t$ independent traps per unit volume and energy, with $N_t$ constant over the range that matters. Their occupation is $p=1/(1+e^{(E-E_F)/kT})$, for which $dp/dE=-p(1-p)/kT$. Hence

$$\int p(1-p)\,dE=-kT\int\frac{dp}{dE}\,dE=kT ,$$

because $p$ falls from one to zero. Traps within a few $kT$ of the Fermi level $E_F$ do the fluctuating.

The depth of a trap sets its speed. Under a barrier $\Phi$ the channel wave function falls as $e^{-\kappa z}$ with $\kappa=\sqrt{2m\Phi}/\hbar$, where $m$ is the tunnelling mass. If capture proceeds by tunnelling, its rate follows the squared wave function, so

$$\tau=\tau_0e^{z/\lambda},\qquad \lambda=\frac{1}{2\kappa}=\frac{\hbar}{2\sqrt{2m\Phi}} .$$

Then $dz=\lambda\,d\tau/\tau$, and between the fastest time $\tau_1$ and the slowest $\tau_2$

$$\int\frac{\tau\,dz}{1+\omega^2\tau^2}
=\lambda\int_{\tau_1}^{\tau_2}\frac{d\tau}{1+\omega^2\tau^2}
=\frac{\lambda}{\omega}\left[\arctan\omega\tau_2-\arctan\omega\tau_1\right].$$

For $\omega\tau_1\ll1\ll\omega\tau_2$ the bracket is $\pi/2$ and the integral is $\lambda/(4f)$. The prefactor $\tau_0$ has dropped out. It may therefore vary with trap energy, which merely moves the contributing depth, as long as that depth stays inside the range. If the range ends at $\tau_2$, the integral is half the $1/f$ value at $\omega\tau_2=1$ and tends to the constant $\lambda\tau_2$ at lower frequency, so the spectrum flattens.

Collecting the factors, the trapped number under the gate has the spectrum

$$S_N=4\,WL\,N_t\,kT\,\frac{\lambda}{4f}=\frac{WL\,N_tkT\lambda}{f}.$$

One electron shifts the flat-band voltage by $q/(WLC_{ox})$. Squaring this and multiplying by $S_N$,

$$S_{V_{fb}}=\frac{q^2kT\lambda N_t}{WL\,C_{ox}^2 f} . \tag{2}$$

If $N_t$ is given per electronvolt, $kT$ must be in electronvolts, while $q^2$ remains in coulombs squared. Squaring the amplitude in (1) gives the noise of the current,

$$\frac{S_{I_d}}{I_d^2}=\left(\frac{g_m}{I_d}\right)^2S_{V_{fb}}\left(1+s\,\alpha\mu C_{ox}\frac{I_d}{g_m}\right)^2 . \tag{3}$$

Expanding the last square gives $1+2sX+X^2$. The first term is number fluctuation, the last is mobility fluctuation, and the middle one exists because the two are correlated. Dividing the current noise by $g_m^2$ refers it to the gate: $S_{V_g}=S_{V_{fb}}(1+sX)^2$.

In weak inversion $N\propto e^{q\psi_s/kT}$, and the capacitive divider formed by the oxide and the depletion layer, of capacitance $C_d$, gives $d\psi_s/dV_g=C_{ox}/(C_{ox}+C_d)$. With nearly constant mobility,

$$\frac{I_d}{g_m}=\frac{kT}{q}\left(1+\frac{C_d}{C_{ox}}\right),$$

which is a few tens of millivolts at room temperature. The relation drops a slowly varying prefactor of $N$ and is a few percent low: 0.0343 V against the computed 0.0351 V at the lowest bias of the example below. The relative current noise then depends only weakly on gate bias; in that example it changes by about a third between $V_g-V_{fb}=0.6$ and 1.2 V, while the current changes by many decades. For a thick oxide and $\alpha$ of a few thousand Vs/C, $X$ is small, but it grows with $C_{ox}$ and $\alpha$: a 1.5 nm oxide with $\mu=300\ \mathrm{cm^2/Vs}$ gives $X\approx0.2$ for $\alpha=10^4$ Vs/C and about 0.9 for $5\times10^4$ Vs/C. In strong inversion $qN\approx C_{ox}(V_g-V_T)$, with $V_T$ the threshold voltage. If $\mu$ and $\alpha$ were constant, $I_d/g_m$ would equal $V_g-V_T$, and for acceptors (3) would become

$$\frac{S_{I_d}}{I_d^2}=S_{V_{fb}}\left(\frac{1}{V_g-V_T}+\alpha\mu C_{ox}\right)^2 .$$

The number term dies away with overdrive and the scattering term would leave a floor.

The example uses round parameters at 300 K: $V_d=10$ mV, $C_{ox}=0.345\ \mu\mathrm{F/cm^2}$, and silicon with $10^{17}$ acceptors and $10^{10}$ intrinsic carriers per cm³. The relative permittivities are 3.9 for the oxide and 11.7 for silicon. A barrier of 3.1 eV and a tunnelling mass of 0.4 electron masses give $\lambda=0.0876$ nm. With $N_t=10^{17}\ \mathrm{cm^{-3}\,eV^{-1}}$ and $f=10$ Hz, equation (2) in SI units, with $kT=0.02585$ eV, reads

$$S_{V_{fb}}=\frac{(1.602\times10^{-19})^2(0.02585)(8.76\times10^{-11})(10^{23})}{(4\times10^{-11})(3.45\times10^{-3})^2(10)}
=1.22\times10^{-12}\ \mathrm{V^2/Hz},$$

or $1.10\ \mu\mathrm{V}/\sqrt{\mathrm{Hz}}$.

The carrier density comes from a numerical solution of the one-dimensional Poisson equation with Boltzmann statistics, and $g_m$ from a small change of gate voltage at fixed trapped charge. The mobility model is

$$\frac1\mu=\frac{1+N/N_1}{600\ \mathrm{cm^2/Vs}}+\alpha qN_c,\qquad
\alpha=\frac{5000\ \mathrm{Vs/C}}{1+N/N_2},$$

with $N_1=10^{13}$, $N_2=5\times10^{12}$ and a density of charged centres $N_c=10^{11}$, all in cm⁻². The fall of $\alpha$ imitates screening. For acceptor traps at 10 Hz the results are:

| $V_g-V_{fb}$ (V) | $I_d/g_m$ (V) | $X$ | $S_{I_d}/I_d^2$ (1/Hz) |
|---|---|---|---|
| 1.1 | 0.035 | 0.035 | $1.06\times10^{-9}$ |
| 1.5 | 0.141 | 0.131 | $7.84\times10^{-11}$ |
| 2.0 | 0.642 | 0.467 | $6.37\times10^{-12}$ |
| 3.0 | 2.00 | 0.933 | $1.13\times10^{-12}$ |

At 3.0 V the density is $3.23\times10^{12}\ \mathrm{cm^{-2}}$, the mobility $444\ \mathrm{cm^2/Vs}$ and $\alpha=3038$ Vs/C. In SI units $X=3038\times0.0444\times0.00345\times2.00=0.93$, so $(1+X)^2=3.74$. Number fluctuation alone would give $3.0\times10^{-13}$ per hertz, and correlated scattering raises this to $1.13\times10^{-12}$. The factor $1+X=1.93$ also explains the opening numbers.

The ratio $I_d/g_m$ is here larger than $qN/C_{ox}=1.50$ V. From the square bracket above, with $dN/dV_g\approx C_{ox}/q$,

$$\frac{I_d}{g_m}\approx\frac{qN/C_{ox}}{1+d\ln\mu/d\ln N}.$$

The first part of the mobility law alone gives $d\ln\mu/d\ln N=-0.323/1.323=-0.24$, hence about 2.0 V. The decrease of mobility with density thus accounts for most of the difference. The same decrease, together with screening, lowers $\alpha\mu C_{ox}$ from 0.99 to 0.47 per volt across the table. In this model a plot of $\sqrt{S_{V_g}}$ against $I_d/g_m$ is therefore not a straight line, and a single slope would not give $\alpha$.

Donor traps behave very differently. At the highest bias $(1-X)^2=0.0045$: fewer carriers flow after a capture, but they are scattered less. Such a near-cancellation is fragile. The traps seen at 10 Hz satisfy $\omega\tau\approx1$, which with $\tau_0=10^{-10}$ s places them at $\lambda\ln(1/\omega\tau_0)=1.66$ nm. Their flat-band shift carries the weight $1-1.66/10=0.83$, and $(0.83-0.93)^2\approx0.01$ is already twice the interface value. A charge at that depth also scatters less than one at the interface; if its $\alpha$ is a quarter of the interface value, the factor is near 0.4 and the cancellation is gone. If a fraction $\theta$ of otherwise identical traps are acceptors, independence makes their powers add:

$$\theta(1+X)^2+(1-\theta)(1-X)^2=1+X^2+2(2\theta-1)X .$$

Equal populations lose the cross term and give $1+X^2=1.87$ here.

These parameters lie in the regime of a silicon n-channel transistor with a thick SiO₂ gate oxide. They are rough typical values; $N_t$ and $\alpha$ in particular can differ by an order of magnitude between processes, and the noise is proportional to $N_t$. Of the approximations in equation (3) itself that are estimated here for acceptors, placing the traps at the interface costs the most accuracy. Keeping the depth weight in the sum over traps, with $\alpha$ unchanged by depth and an interface capture time of $10^{-10}$ s at every bias, multiplies the acceptor noise at 10 Hz by 0.69 at the lowest bias and 0.83 at the highest. Both assumptions matter. The capture time varies inversely with carrier density, so in weak inversion the traps seen at 10 Hz lie closer to the interface and the first factor is nearer 0.9. Coulomb scattering weakens quickly with distance from the channel: a rough screened Born estimate at the highest bias gives a charge 1.66 nm deep about a quarter of the interface $\alpha$, which would turn 0.83 into roughly 0.3. The $\alpha$ in $X$ must therefore be that of the fluctuating traps at their depth, not that of interface charge. The correction grows as the oxide gets thinner. Real capture also often involves lattice rearrangement and thermal activation, so that depth alone does not set the time constant; $\lambda N_t$ is then better read as a fitted density of traps per unit logarithm of time. Likewise, the proportionality to $T$ in (2) holds only while $N_t$ and $\lambda$ stay fixed, which cooling to cryogenic temperature need not respect.

Access resistance matters too. The channel resistance is $436\ \Omega$ at the highest bias; an assumed $50\ \Omega$ in series is a fraction $r=0.115$ of it. Both $\delta I_d/I_d$ and the measured $g_m/I_d$ shrink by $1+r$, so the correct correlation factor still contains the intrinsic $X$. Inserting the measured $I_d/g_m$ together with the intrinsic $\mu$ replaces $X$ by $(1+r)X=1.04$ and overstates the noise by $(2.040/1.933)^2-1\approx11\%$. If $\mu$ is instead extracted from the same measured current, it is too small by $1+r$ and the two errors cancel in $X$.

Other omissions are smaller or act mainly through $N$ and $g_m$. At the carrier density of the highest bias, a self-consistent effective-mass solution with both valley groups puts about 58% of the electrons in the lowest subband and the Fermi level about $0.55\,kT$ below it, so Boltzmann statistics are only approximate. The same solution puts the channel further from the interface than the classical one by the equivalent of about 0.45 nm of oxide. At fixed $V_g-V_{fb}$ quantization also shifts the threshold, which matters for the table: at 1.5 V it lowers $I_d/g_m$ from 0.141 to 0.113 V and raises the relative noise by about 48%, against about 13% at 2.0 V and 8% at 3.0 V. Equation (3) keeps its form when the actual $N$ and $g_m$ are used. The oxide field is 2.0 MV/cm, against a breakdown field of roughly 10 MV/cm; by tilting the barrier it raises $\lambda$ and $S_{V_{fb}}$ by about 6%, or 8% if a subband energy of 0.1 eV is also taken off the barrier. At the lowest bias $V_d$ is not small compared with $kT/q=25.9$ mV, and the linear law overstates $I_d$ by $21\%$; in weak inversion this factor does not depend on gate voltage and cancels in $I_d/g_m$. Just above threshold it does not cancel: at 1.5 V the finite $V_d$ lowers $I_d/g_m$ from 0.141 to 0.136 V and raises the relative noise by about 7%, and at 2.0 V it raises the noise by about 2%.

The smooth $1/f$ law also needs many traps. Integrating $S_N$ over one decade of frequency gives a variance $WL\,N_tkT\lambda\ln10=21$. One trap has a variance of at most $1/4$, and its Lorentzian puts at most 61% of this into one decade, so at least about 137 traps take part. A gate of $0.01\ \mu\mathrm{m}^2$ with the same oxide would have a variance near 0.005 per decade; equation (3) would then describe an average over many devices, while in a given decade most single devices would show no active trap, and a small fraction would show a single switching one. With $N_t$ ten times larger and five decades observed, most such devices would contain an active trap. In the large device, at the highest bias, flicker noise from equation (3) falls to the thermal noise $4kTI_d/V_d$ at 157 Hz; the depth weight lowers this to about 134 Hz, and to about 50 Hz if $\alpha$ also falls to a quarter at 1.66 nm. That frequency is low because $V_d$ is small: at fixed channel conductance the flicker power grows as $V_d^2$ and the thermal power does not.
